# Why Stronger Coupling Stops Raising Trap Transfer Rates Quadratically: verification in Python

```python
# Result under test: for two displaced parabolas (equal frequency) that cross
# between their minima, the thermal transfer rate at fixed barrier is
#   k = (omega/2 pi) K(g) exp(-Ec/kT),  g = 2 pi V^2/(hbar omega sqrt(2 lam kT)),
#   K(g) = integral u exp(-u^2/2) 2P/(1+P) du,  P = 1 - exp(-g/u).
# K grows as V^2 at weak coupling and saturates at 1. The coupling also lowers
# the barrier. For minima of equal energy and V^2/lam well below kT, this leaves
# a factor of about exp(V/kT) in the complete rate at strong coupling (g >> 1).
# V: coupling, lam: relaxation energy, Ec: crossing energy, P: probability of
# changing diabatic state in one passage, u: speed in thermal units.
# Energies are in eV; x is the dimensionless oscillator coordinate.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.optimize import minimize_scalar

temperature = 300.0
kT = const.k * temperature / const.e
hbar = const.hbar / const.e
lam = 1.0
hw = 1.0e-3
Ec = lam / 4
omega = hw / hbar


def coupling_strength(V, quantum=hw):
    return 2 * np.pi * V**2 / (quantum * np.sqrt(2 * lam * kT))


def thermal_factor(g, repeated=True):
    def integrand(u):
        P = -np.expm1(-g / u)
        success = 2 * P / (1 + P) if repeated else P
        return u * np.exp(-u * u / 2) * success
    low = quad(integrand, 0, 0.1, limit=300)[0]
    return low + quad(integrand, 0.1, 12, limit=300)[0]


def evolve_two_level(gap, V, t_end, dt):
    """Probability of having left diabatic state 1, with hbar = 1."""
    shape = np.broadcast(gap(0.0), V).shape
    a = np.ones(shape, complex)
    b = np.zeros(shape, complex)
    for n in range(int(round(2 * t_end / dt))):
        half = gap(-t_end + (n + 0.5) * dt) / 2
        Om = np.sqrt(half**2 + V**2)
        c = np.cos(Om * dt)
        s = -1j * np.sin(Om * dt) / Om
        a, b = c * a + s * (half * a + V * b), c * b + s * (V * a - half * b)
    return np.abs(b)**2


def lead(E, matrix, t):
    """Self-energy, open-channel vector and width of a constant region."""
    levels, vectors = np.linalg.eigh(matrix)
    sigma = np.zeros((3, E.size), complex)
    width = None
    for j in range(2):
        c = 1 - (E - levels[j]) / (2 * t)
        if j == 0:
            sine = np.sqrt(1 - c**2)
            phase = c + 1j * sine
            width = 2 * t * sine
        else:
            phase = c - np.sqrt(c**2 - 1)
        p, q = vectors[:, j]
        for m, weight in enumerate((p * p, p * q, q * q)):
            sigma[m] += -t * phase * weight
    return sigma, vectors[:, 0], width


def transmission(E, V, sites=4000):
    """Quantum transmission from well 1 to well 2. Both potentials are held
    constant outside the interval between the two well minima, so a system that
    descends is gone."""
    d = np.sqrt(2 * lam / hw)
    x = np.linspace(0, d, sites)
    t = hw / (2 * (x[1] - x[0])**2)
    U1 = 0.5 * hw * x**2
    U2 = 0.5 * hw * (x - d)**2
    sL, vL, widthL = lead(E, np.array([[0, V], [V, lam]]), t)
    sR, vR, widthR = lead(E, np.array([[lam, V], [V, 0]]), t)
    s11, s12, s22 = sL
    w1 = np.full(E.size, vL[0], complex)
    w2 = np.full(E.size, vL[1], complex)
    base = E - 2 * t
    for n in range(sites):
        a = base - U1[n] - s11
        b = -V - s12
        c = base - U2[n] - s22
        if n == sites - 1:
            a, b, c = a - sR[0], b - sR[1], c - sR[2]
        det = a * c - b * b
        g11, g12, g22 = c / det, -b / det, a / det
        w1, w2 = g11 * w1 + g12 * w2, g12 * w1 + g22 * w2
        if n < sites - 1:
            w1, w2 = -t * w1, -t * w2
            s11, s12, s22 = t * t * g11, t * t * g12, t * t * g22
    T = widthL * widthR * np.abs(vR[0] * w1 + vR[1] * w2)**2
    assert T.max() < 1 + 1e-5
    return T


def count_passages(P, passages):
    """Follow the populations before each passage; return total success."""
    right1, left1, right2, left2 = 1.0, 0.0, 0.0, 0.0
    success, history = 0.0, []
    for _ in range(passages):
        out_right1 = (1 - P) * right1 + P * right2
        out_right2 = (1 - P) * right2 + P * right1
        out_left2 = (1 - P) * left2 + P * left1
        success += out_right2
        # Uphill motion turns back on the same diabat; downhill motion is lost.
        right1, left1, right2, left2 = 0.0, out_right1, out_left2, 0.0
        history.append(success)
    return history


print("MODEL")
print(f"temperature = {temperature:.0f} K, kT = {1e3*kT:.3f} meV")
print(f"lambda = {lam:.3f} eV, epsilon = 0 eV, Ec = {Ec:.3f} eV")
print(f"hbar omega = {1e3*hw:.2f} meV")

# Boltzmann flux through the crossing, from phase-space integrals.
norm_x = quad(lambda x: np.exp(-hw * x * x / (2 * kT)), -60, 60)[0]
flux_p = quad(lambda p: p * np.exp(-hw * p * p / (2 * kT)), 0, 60)[0]
arrival = omega * flux_p * np.exp(-Ec / kT) / norm_x**2
assert abs(arrival / (omega / (2*np.pi) * np.exp(-Ec / kT)) - 1) < 1e-6
print(f"attempt frequency omega/2pi = {omega/(2*np.pi):.4e} s^-1")
print(f"arrival rate at crossing = {arrival:.4e} s^-1")

# One linear passage; the finite sweep leaves ripples of order V/gap_end.
print("ONE PASSAGE: exponent, P evolved, P Landau-Zener (no units)")
exponents = np.array([0.05, 0.70, 3.00])
evolved = evolve_two_level(lambda t: t * np.ones(3),
                           np.sqrt(exponents / (2 * np.pi)), 100.0, 0.01)
for z, P in zip(exponents, evolved):
    print(f"  {z:.2f}  {P:.4f}  {-np.expm1(-z):.4f}")
assert np.max(np.abs(evolved + np.expm1(-exponents))) < 0.015

history = count_passages(0.5, 60)
assert abs(history[-1] - 2 * 0.5 / 1.5) < 1e-12
print("success at P=0.5 after 1, 3, 5, 60 passages (no units):")
print("  " + "  ".join(f"{history[i-1]:.5f}" for i in (1, 3, 5, 60)))

# Energy-averaged quantum scattering against the incoherent passage sum.
print("QUANTUM TEST, E-Ec from 0.2 to 0.4 eV")
print("  V/meV, mean P, mean T quantum, mean 2P/(1+P)")
E_window = np.linspace(Ec + 0.2, Ec + 0.4, 3000)
hann = np.sin(np.pi * np.linspace(0, 1, E_window.size))**2
hann /= hann.sum()
for V in (0.005, 0.011, 0.020):
    P = -np.expm1(-np.pi * V**2 / (hw * np.sqrt(lam * (E_window - Ec))))
    wave = np.sum(hann * transmission(E_window, V))
    summed = np.sum(hann * 2 * P / (1 + P))
    print(f"  {1e3*V:.0f}  {np.sum(hann*P):.4f}  {wave:.4f}  {summed:.4f}")
    # Allowance: lattice dispersion and sampling of narrow resonances.
    assert abs(wave - summed) < 0.015

# Thermal factors: passage theory and full quantum scattering.
couplings = np.array([0.25, 0.5, 1, 2, 5, 10, 20]) * 1e-3
E_thermal = np.linspace(Ec - 0.08, Ec + 10 * kT, 1200)
boltzmann = np.exp(-(E_thermal - Ec) / kT) / kT
g = coupling_strength(couplings)
single = np.array([thermal_factor(v, False) for v in g])
K = np.array([thermal_factor(v) for v in g])
quadratic = np.sqrt(2 * np.pi) * g
quantum = np.array([trapezoid(transmission(E_thermal, V) * boltzmann,
                              E_thermal) for V in couplings])
lowering = np.exp(couplings / kT)
print("THERMAL FACTORS (no units except V)")
print("  V/meV, g, single, repeated K, V^2 law, quantum, quantum/exp(V/kT)")
for i, V in enumerate(couplings):
    print(f"  {1e3*V:5.2f} {g[i]:8.5f} {single[i]:.5f} {K[i]:.5f} "
          f"{quadratic[i]:8.5f} {quantum[i]:.5f} {quantum[i]/lowering[i]:.5f}")

# Weak limit against the golden rule; strong limit against the lowered barrier.
V_tiny = 1e-8
golden = V_tiny**2 / hbar * np.sqrt(np.pi / (lam * kT)) * np.exp(-Ec / kT)
passage = arrival * thermal_factor(coupling_strength(V_tiny))
assert abs(passage / golden - 1) < 1e-3
assert abs(quantum[0] / quadratic[0] - 1) < 0.03
assert abs(quantum[-1] / lowering[-1] - 1) < 0.03
assert K[-1] > 0.99 and quadratic[-1] > 10
assert abs(K[0] / single[0] - 2) < 0.05 and K[-1] / single[-1] < 1.01
# Fixed barrier below, perfect passage over the lowered part above; the margins
# allow for wave effects close to the crossing energy.
assert np.all(quantum > 0.90 * K)
assert np.all(quantum < 1.05 * (K + lowering - 1))

print("RATES: V/meV, fixed barrier, V^2 law, quantum (all s^-1)")
for i in (0, 2, 4, 5, 6):
    print(f"  {1e3*couplings[i]:5.2f}  {arrival*K[i]:.3e}  "
          f"{arrival*quadratic[i]:.3e}  {arrival*quantum[i]:.3e}")

step = np.diff(np.log(couplings))
power_K = np.diff(np.log(K)) / step
power_quantum = np.diff(np.log(quantum)) / step
print("LOCAL POWER OF V: interval/meV, fixed barrier, quantum")
for i in range(len(step)):
    print(f"  {1e3*couplings[i]:.2f}-{1e3*couplings[i+1]:.2f}  "
          f"{power_K[i]:.3f}  {power_quantum[i]:.3f}")
assert power_quantum[0] > 1.9 and power_quantum[-1] < 1.0
assert power_K[-1] < 0.2

# Barrier of the lower adiabatic surface, found numerically.
V = couplings[-1]
d = np.sqrt(2 * lam / hw)


def lower_surface(x):
    U1, U2 = 0.5 * hw * x**2, 0.5 * hw * (x - d)**2
    return (U1 + U2) / 2 - np.sqrt((U1 - U2)**2 / 4 + V**2)


well = minimize_scalar(lower_surface, bounds=(-5, 5), method="bounded").fun
top = -minimize_scalar(lambda x: -lower_surface(x),
                       bounds=(0.4 * d, 0.6 * d), method="bounded").fun
assert abs((top - well) - (lam - 2 * V)**2 / (4 * lam)) < 1e-7
print(f"adiabatic barrier at V={1e3*V:.0f} meV: {1e3*(top-well):.3f} meV")
print(f"shift of well minimum there: {1e3*well:.3f} meV")

print("COUPLING Vc AT g=1: mode/meV, Vc/meV, Vc/kT")
for mode in (0.001, 0.020):
    Vc = np.sqrt(mode * np.sqrt(2 * lam * kT) / (2 * np.pi))
    assert abs(coupling_strength(Vc, mode) - 1) < 1e-12
    print(f"  {1e3*mode:.0f}  {1e3*Vc:.3f}  {Vc/kT:.3f}")

# Inverted crossing: out and back through one crossing, with varied phase.
print("INVERTED CASE: V (hbar=1 units), evolved, 2P(1-P)")
tau = np.linspace(20, 23, 120)[None, :]
V_set = np.array([0.10, 0.30, 0.65])[:, None]
bend = 0.02
transfer = evolve_two_level(lambda t: bend * (t * t - tau**2), V_set,
                            100.0, 0.01)
P = -np.expm1(-2 * np.pi * V_set**2 / (2 * bend * tau))
weight = np.sin(np.pi * np.linspace(0, 1, tau.size))**2
weight /= weight.sum()
found = transfer @ weight
expected = (2 * P * (1 - P)) @ weight
for v, f, e in zip(V_set[:, 0], found, expected):
    print(f"  {v:.2f}  {f:.4f}  {e:.4f}")
# Allowance: finite gap at the turning point and finite final gap.
assert np.max(np.abs(found - expected)) < 0.025
assert found[2] < found[1]

print("ALL CHECKS PASSED")
```

It prints:

```
MODEL
temperature = 300 K, kT = 25.852 meV
lambda = 1.000 eV, epsilon = 0 eV, Ec = 0.250 eV
hbar omega = 1.00 meV
attempt frequency omega/2pi = 2.4180e+11 s^-1
arrival rate at crossing = 1.5263e+07 s^-1
ONE PASSAGE: exponent, P evolved, P Landau-Zener (no units)
  0.05  0.0481  0.0488
  0.70  0.4974  0.5034
  3.00  0.9541  0.9502
success at P=0.5 after 1, 3, 5, 60 passages (no units):
  0.50000  0.62500  0.65625  0.66667
QUANTUM TEST, E-Ec from 0.2 to 0.4 eV
  V/meV, mean P, mean T quantum, mean 2P/(1+P)
  5  0.1342  0.2385  0.2366
  11  0.5019  0.6710  0.6681
  20  0.8995  0.9481  0.9470
THERMAL FACTORS (no units except V)
  V/meV, g, single, repeated K, V^2 law, quantum, quantum/exp(V/kT)
   0.25  0.00173 0.00215 0.00427  0.00433 0.00432 0.00428
   0.50  0.00691 0.00852 0.01665  0.01732 0.01711 0.01678
   1.00  0.02763 0.03288 0.06166  0.06926 0.06600 0.06350
   2.00  0.11053 0.11881 0.20172  0.27706 0.23167 0.21442
   5.00  0.69081 0.48670 0.63385  1.73160 0.81264 0.66974
  10.00  2.76323 0.88040 0.93284  6.92640 1.38887 0.94334
  20.00 11.05294 0.99801 0.99900 27.70561 2.16059 0.99675
RATES: V/meV, fixed barrier, V^2 law, quantum (all s^-1)
   0.25  6.525e+04  6.607e+04  6.591e+04
   1.00  9.411e+05  1.057e+06  1.007e+06
   5.00  9.674e+06  2.643e+07  1.240e+07
  10.00  1.424e+07  1.057e+08  2.120e+07
  20.00  1.525e+07  4.229e+08  3.298e+07
LOCAL POWER OF V: interval/meV, fixed barrier, quantum
  0.25-0.50  1.961  1.986
  0.50-1.00  1.889  1.947
  1.00-2.00  1.710  1.812
  2.00-5.00  1.250  1.370
  5.00-10.00  0.557  0.773
  10.00-20.00  0.099  0.638
adiabatic barrier at V=20 meV: 230.400 meV
shift of well minimum there: -0.400 meV
COUPLING Vc AT g=1: mode/meV, Vc/meV, Vc/kT
  1  6.016  0.233
  20  26.903  1.041
INVERTED CASE: V (hbar=1 units), evolved, 2P(1-P)
  0.10  0.1310  0.1310
  0.30  0.4992  0.4992
  0.65  0.0877  0.0872
ALL CHECKS PASSED
```
